# Antimony under oxidation: the interstitial share from marker widths

## The data

**Lecturer:** A silicon wafer holds two thin buried marker layers, one of antimony and one of boron. One piece is left as grown, a second is annealed in an inert gas, and a third is oxidised, so that both markers undergo the same oxidation. Both treatments last $t_a$ = 3600 s at 1273 K. The table gives the standard deviation $\sigma$ of each depth profile. The values are made for this exercise and rounded as data are, and each carries an independent relative standard error $\varepsilon$ = 2 %.

| Marker | As grown, $\sigma_0$ (nm) | Inert, $\sigma_{\rm in}$ (nm) | Oxidised, $\sigma_{\rm ox}$ (nm) |
|---|---|---|---|
| Sb | 15.0 | 39.0 | 25.5 |
| B | 16.0 | 105 | 221 |

Find the share of antimony's equilibrium diffusion that interstitials carry, the interstitial supersaturation during the oxidation, and the errors of both.

**Student:** The oxidation speeds up the boron and slows down the antimony. If both diffusivities were proportional to the concentration of one defect, they would change by the same factor.

## Two channels

**Lecturer:** So we take two defects, self-interstitials and vacancies, with concentrations $C_I$ and $C_V$. A star marks thermal equilibrium, which we take to hold in the inert anneal. A substitutional dopant A, of concentration $C$, is immobile in our model and moves by pairing with either defect. The pairs are in local equilibrium with their constituents:

$$C_{AI}=K_I\,C\,C_I,\qquad C_{AV}=K_V\,C\,C_V .$$

They are dilute, $K_IC_I+K_VC_V\ll1$, so $C$ also stands for the total dopant concentration. The crystal is intrinsic at the anneal temperature, so the Fermi level is fixed and the dopant creates no electric field. The charge states of each species then occur in fixed ratios, which we absorb into the constants $K_I$, $K_V$ and the pair diffusivities $d_I$, $d_V$. The dopant flux along the depth $x$ is

$$J=-d_I\,\partial_x(K_I\,C\,C_I)-d_V\,\partial_x(K_V\,C\,C_V).$$

**Student:** That isn't Fick's law. The product rule gives terms in $\partial_xC_I$ and $\partial_xC_V$, which move dopant even where it is uniform.

**Lecturer:** They vanish under one more premise: $C_I$ and $C_V$ are uniform over the region that holds both markers. Then $J=-D\,\partial_xC$, with

$$D=d_IK_IC_I+d_VK_VC_V .$$

Its equilibrium value is $D^*=d_IK_IC_I^*+d_VK_VC_V^*$. Define the fractional interstitial component as $f_I=d_IK_IC_I^*/D^*$, so that the vacancy term of $D^*$ is the fraction $1-f_I$. Dividing $D$ by $D^*$ gives

$$E\equiv\frac{D}{D^*}=f_I\frac{C_I}{C_I^*}+(1-f_I)\frac{C_V}{C_V^*}. \tag{1}$$

I shall write $s=C_I/C_I^*$ and $v=C_V/C_V^*$, and call the component $f$ for antimony and $g$ for boron.

**Student:** So $f$ is the fraction of antimony pairs that contain an interstitial?

**Lecturer:** Each kind of pair is weighted by its diffusivity, so $f$ is a share of the flux, and it refers to equilibrium. During the oxidation the interstitial share of the flux is $fs/E_{\rm Sb}$.

## From widths to parameters

**Student:** I have widths and no diffusivities, and the table doesn't say that the profiles are Gaussian.

**Lecturer:** They needn't be. Let the markers lie deep enough that $C$ and its gradient vanish at the boundaries. The dose $Q$ and the centroid $x_0$ are then constant, and two integrations by parts of $\partial_tC=D\,\partial_x^2C$ give

$$\frac{d\sigma^2}{dt}=\frac{D}{Q}\int(x-x_0)^2\,\partial_x^2C\,dx=2D .$$

Take $s$ and $v$ constant in time for now. With $\Delta=\sigma_{\rm in}^2-\sigma_0^2$,

$$D^*=\frac{\Delta}{2t_a},\qquad E=\frac{\sigma_{\rm ox}^2-\sigma_0^2}{\Delta}. \tag{2}$$

A depth resolution that convolves all three profiles with the same kernel adds the same variance to each, and it cancels in these differences.

**Student:** Then $D^*$ is 1.8 × 10⁻¹⁵ cm²/s for antimony and 1.5 × 10⁻¹⁴ cm²/s for boron, while $E_{\rm Sb}$ = 0.328 and $E_{\rm B}$ = 4.51. Antimony is retarded. Doesn't that settle it as $f=0$?

**Lecturer:** You have two ratios and four unknowns, $f$, $g$, $s$ and $v$. We close the model with three assumptions.

1. The oxidation injects interstitials: $s>1$.
2. Recombination and generation of interstitials and vacancies are in local equilibrium. Mass action then gives $C_IC_V=C_I^*C_V^*$, or $sv=1$.
3. Boron has the assumed component $g$ = 1.

With the second assumption, equation (1) becomes

$$E_{\rm Sb}-1=fs+\frac{1-f}{s}-1=\frac{(s-1)\,[f(s+1)-1]}{s}.$$

For $s>1$, retardation therefore means $f<1/(s+1)$, which leaves room for an interstitial part. The third assumption turns boron into a gauge, $s=E_{\rm B}$, and solving for $f$ gives

$$f=\frac{E_{\rm Sb}\,s-1}{s^2-1}. \tag{3}$$

With $s$ = 4.51, a dopant with $f=0$ would have the ratio $1/s$ = 0.222. The antimony ratio is larger, and the excess yields $f$ = 0.0248. During the oxidation, interstitials then carry the share 0.34 of the antimony flux in this model.

**Student:** These parameters reproduce both ratios. Doesn't that confirm the assumptions?

**Lecturer:** We fitted two unknowns to two numbers, so no residual is left to test anything. Even the first assumption is beyond these data. The exchange $(f,g,s,v)\to(1-f,1-g,v,s)$ leaves both ratios and the product $sv$ unchanged, so a vacancy-injecting oxidation with $f$ = 0.975 and $g=0$ fits equally well.

## How the errors carry through

**Student:** For the error of $E$, I would add the relative errors of its numerator and denominator in quadrature.

**Lecturer:** Both contain $\sigma_0$, so they are correlated. Differentiate with respect to the three independent variances instead:

$$\frac{\partial E}{\partial\sigma_{\rm ox}^2}=\frac1\Delta,\qquad \frac{\partial E}{\partial\sigma_{\rm in}^2}=-\frac E\Delta,\qquad \frac{\partial E}{\partial\sigma_0^2}=\frac{E-1}{\Delta}.$$

We work to first order in the errors, take $t_a$ as free of error, and write $\delta$ for a standard error. Each variance has $\delta(\sigma^2)=2\varepsilon\sigma^2$, and independent contributions add in quadrature:

$$\delta E=\frac{2\varepsilon}{\Delta}\sqrt{\sigma_{\rm ox}^4+E^2\sigma_{\rm in}^4+(E-1)^2\sigma_0^4},\qquad \frac{\delta D^*}{D^*}=\frac{2\varepsilon}{\Delta}\sqrt{\sigma_{\rm in}^4+\sigma_0^4}. \tag{4}$$

This gives $\delta E_{\rm Sb}$ = 0.026 and $\delta s=\delta E_{\rm B}$ = 0.26. The equilibrium diffusivities are uncertain by 4.7 % for antimony and 4.1 % for boron.

The two ratios come from different widths, so they are independent. The derivatives of (3) are

$$\frac{\partial f}{\partial E_{\rm Sb}}=\frac{s}{s^2-1},\qquad \frac{\partial f}{\partial s}=\frac{2s-E_{\rm Sb}(s^2+1)}{(s^2-1)^2}, \tag{5}$$

and the error of $f$ follows from

$$(\delta f)^2=\left(\frac{\partial f}{\partial E_{\rm Sb}}\,\delta E_{\rm Sb}\right)^2+\left(\frac{\partial f}{\partial s}\,\delta s\right)^2 .$$

The antimony term contributes 0.0060 and the boron term 0.0014, both before squaring. Hence $f$ = 0.025 ± 0.006 and $s$ = 4.5 ± 0.3.

**Student:** Widths good to 2 % give $f$ to just 25 %? Where did the precision go?

**Lecturer:** Squaring a width doubles its relative error, and forming the ratio of differences brings that of $E_{\rm Sb}$ to 7.8 %. Then the numerator of (3) subtracts 1 from $E_{\rm Sb}s$ = 1.48. That multiplies the relative error by

$$\frac{\partial\ln f}{\partial\ln E_{\rm Sb}}=\frac{E_{\rm Sb}s}{E_{\rm Sb}s-1},$$

which is 3.08. The antimony widths account for 95 % of the variance of $f$, so they are the ones to measure better.

## If the boron gauge is wrong

**Student:** Your error bar takes $g$ as known. If boron also uses vacancies, your $s$ is wrong, and $f$ with it.

**Lecturer:** Keep the first two assumptions and free $g$ within $0<g\le1$. Equation (1) for boron becomes $gs^2-E_{\rm B}s+1-g=0$. Its left side equals $1-E_{\rm B}<0$ at $s=1$, so one root lies above 1:

$$s=\frac{E_{\rm B}+\sqrt{E_{\rm B}^2-4g(1-g)}}{2g}. \tag{6}$$

Putting this into (3) for several assumed values of $g$ gives:

| Assumed $g$ | $s$ | $f$ |
|---|---|---|
| 1 | 4.51 | 0.0248 |
| 0.8 | 5.59 | 0.0276 |
| 0.5 | 8.91 | 0.0245 |
| 0.2 | 22.4 | 0.0127 |

**Student:** The supersaturation climbs all the way down the table, yet $f$ rises and then falls. Why?

**Lecturer:** The component $g$ obeys (3) with $E_{\rm B}$ in place of $E_{\rm Sb}$. Since $E_{\rm B}>1$ and $s^2+1\ge2s$, its derivative in (5) is negative, so lowering $g$ raises $s$. For antimony $E_{\rm Sb}<1$, and the numerator $2s-E_{\rm Sb}(s^2+1)$ changes from positive to negative once above $s=1$. There $f$ has its maximum:

$$s_m=\frac{1+\sqrt{1-E_{\rm Sb}^2}}{E_{\rm Sb}},\qquad f_m=\frac{1-\sqrt{1-E_{\rm Sb}^2}}{2}. \tag{7}$$

Our data give $s_m$ = 5.93 and $f_m$ = 0.0277. For any $g$ between 0.5 and 1, the inferred $f$ thus lies between 0.0245 and 0.0277, a spread smaller than $\delta f$, although $s$ changes by a factor of 1.98. The bound $f\le f_m$ needs no boron data at all. There is no matching positive lower bound, because $g\to0$ sends $s\to\infty$ and $f\to0$.

**Student:** But your error bar reaches 0.031, which is above that bound.

**Lecturer:** The bound is computed from the same $E_{\rm Sb}$ and moves with it. Differentiating (7) gives

$$\delta f_m=\frac{E_{\rm Sb}\,\delta E_{\rm Sb}}{2\sqrt{1-E_{\rm Sb}^2}},$$

which is 0.0045. An error that raises $E_{\rm Sb}$ raises both the estimate and its ceiling.

## If the defect product is wrong

**Student:** You also held $s$ constant. Suppose the injection weakens during the oxidation.

**Lecturer:** The variance then grows by $2\int D\,dt$. Equation (1) is linear in $s$ and $v$, so the ratios from (2) obey it with the time averages $\bar s$ and $\bar v$. Return to $g=1$, so that $\bar s=E_{\rm B}$, and define $P=\bar s\,\bar v$. Solving for $f$ gives

$$f=\frac{E_{\rm Sb}E_{\rm B}-P}{E_{\rm B}^2-P},\qquad \frac{\partial f}{\partial P}=-\frac{E_{\rm B}(E_{\rm B}-E_{\rm Sb})}{(E_{\rm B}^2-P)^2}<0. \tag{8}$$

If $sv=1$ at every instant, $\bar v$ is the average of $1/s$, and the Cauchy–Schwarz inequality gives $P\ge1$. Treating a varying $s$ as constant therefore overestimates $f$.

Take a linear fall, $s(t)=\bar s\,[1+w(1-2t/t_a)]$, with an assumed $w$ = 0.5, which keeps $s$ above 1 throughout. Then

$$P=\int_0^1\frac{du}{1+w(1-2u)}=\frac1{2w}\ln\frac{1+w}{1-w},$$

where $u=t/t_a$. This gives $P$ = 1.10 and $f$ = 0.0198. The shift of 0.0050 is systematic, and more precise widths would leave it in place.

**Student:** Then a large enough $P$ removes the interstitial part altogether. By (8), $P=E_{\rm Sb}E_{\rm B}$ = 1.48 gives $f=0$.

**Lecturer:** Yes. The conclusion that $f$ is positive rests on knowing $P$, and the six widths don't determine it.

**Student:** What survives if I reject both $sv=1$ and the value of $g$?

**Lecturer:** An upper bound. Each ratio is a weighted mean of $\bar s$ and $\bar v$. With $\bar s>1$ and $E_{\rm Sb}<1$, we must have $\bar v<1<\bar s$, and hence $E_{\rm B}\le\bar s$. Since $\bar v$ cannot be negative, $E_{\rm Sb}\ge f\bar s\ge fE_{\rm B}$. Therefore

$$f\le f_c=\frac{E_{\rm Sb}}{E_{\rm B}},\qquad \frac{\delta f_c}{f_c}=\sqrt{\left(\frac{\delta E_{\rm Sb}}{E_{\rm Sb}}\right)^2+\left(\frac{\delta E_{\rm B}}{E_{\rm B}}\right)^2}.$$

The bound is reached at $g=1$ and $\bar v=0$, so it cannot be tightened without a further premise.

**Student:** So within the model of dilute pairs in local equilibrium, in an intrinsic crystal with uniform defect concentrations, these data give three answers:

| Premises added | Result for antimony |
|---|---|
| Interstitial injection | $f\le$ 0.073 ± 0.007 |
| Also $sv=1$, with constant $s$ | $f\le$ 0.028 ± 0.004 |
| Also $g$ = 1 | $f$ = 0.025 ± 0.006 |

**Lecturer:** Yes, where the errors in the first two rows are those of the bounds. Even the weakest bound lies more than three standard errors below one tenth. Given interstitial injection, vacancies carry more than nine tenths of the equilibrium diffusion of this model's antimony marker.